\section*{Margin comments: conductivity of the pinned anharmonic chain}

\paragraph{To the Hamiltonian.}
Units: mass, lattice spacing and Boltzmann constant are 1. The model optical band belongs to
\begin{equation}
H=\sum_j\left[\frac{p_j^2}{2}+\frac{\omega_0^2q_j^2}{2}-\delta\,\omega_0^2q_jq_{j+1}+\frac{\lambda q_j^4}{4}\right],
\end{equation}
with $\lambda>0$ and $0<\delta\ll1$. Its harmonic part gives $\omega_k^2=\omega_0^2(1-2\delta\cos k)$, so to first order in $\delta$
\begin{equation}
\omega_k=\omega_0(1-\delta\cos k),\qquad v_k=\omega_0\delta\sin k .
\end{equation}
There is no cubic term, hence no three-phonon process at leading order. One phonon can turn into three only if the top of the band reaches three times its bottom, which requires $\delta\ge 2/5$. For a narrow band the process $1+2\to3+4$ remains.

\paragraph{To the collision term.}
Premises: classical phonons with random phases, leading order in $\lambda$, and then leading order in $\delta$. Insert $q_j=N^{-1/2}\sum_k(2\omega_k)^{-1/2}(a_ke^{ikj}+\mathrm{c.c.})$. Six orderings of $q^4$ contain two $a$ and two $a^*$. The quartic energy is therefore $\frac12\sum V a_1^*a_2^*a_3a_4$ with $V=3\lambda/(4N\sqrt{\omega_1\omega_2\omega_3\omega_4})$, and the wave kinetic equation, with prefactor $4\pi V^2$, reads
\begin{equation}
\dot n_1=\frac{9\pi\lambda^2}{4}\int\!\frac{dk_2\,dk_3}{(2\pi)^2}\,
\frac{\delta_{\rm D}(\omega_1+\omega_2-\omega_3-\omega_4)}{\omega_1\omega_2\omega_3\omega_4}\,
n_1n_2n_3n_4\left(\frac1{n_1}+\frac1{n_2}-\frac1{n_3}-\frac1{n_4}\right),
\end{equation}
where $k_4=k_1+k_2-k_3$ modulo $2\pi$ and $\delta_{\rm D}$ is the Dirac function. Put $1/n=(\omega-\varphi)/T$ and keep first order in $\varphi$:
\begin{equation}
\dot n_1=-\Gamma\int dk_3\int dk_2\,\delta_{\rm D}(g)\,\Phi,\qquad
\Gamma=\frac{9\lambda^2T^3}{16\pi\omega_0^9\delta},
\label{eq:lin}
\end{equation}
with $\Phi=\varphi_1+\varphi_2-\varphi_3-\varphi_4$ and
\begin{equation}
g=\cos k_1+\cos k_2-\cos k_3-\cos k_4 .
\end{equation}

\paragraph{Wrong attempt: counting the roots.}
\emph{This comment contains an error, and its result is wrong.}
At fixed $k_1$ and $k_3$, energy conservation $g=0$ has two roots, $k_2=k_3$ and $k_2=\pi-k_1$. At both, $|\partial g/\partial k_2|=|\sin k_1-\sin k_3|$. The driving term $v_k\,\partial_x(T/\omega_k)=\delta\sin k\,T'$ is unchanged by $k\to\pi-k$, so take $\varphi(\pi-k)=\varphi(k)$. The second root has $k_4=\pi-k_3$ and $\Phi=2(\varphi_1-\varphi_3)$. Two roots of equal weight give
\begin{equation}
\int dk_2\,\delta_{\rm D}(g)\,\Phi=2\times\frac{2(\varphi_1-\varphi_3)}{|\sin k_1-\sin k_3|}
\qquad\mbox{(wrong)}.
\label{eq:slip}
\end{equation}
Carried through the transport equation, this yields
\begin{equation}
\kappa_{\rm wrong}=0.1378\;\frac{\delta^3\omega_0^9}{(\lambda T)^2}.
\end{equation}

\paragraph{The symptom.}
Test (\ref{eq:slip}) with $\varphi=\sin k$, $k_1=1$ and $k_3=0.3$. Its right side is 4. Now replace $\delta_{\rm D}(g)$ by a normalised Gaussian of standard deviation $0.01$ and integrate over all $k_2$ numerically. The result is $2.00$, half of what the attempt claims.

\paragraph{The faulty line.}
It is (\ref{eq:slip}). At $k_2=k_3$ momentum conservation gives $k_4=k_1$, so
\begin{equation}
\Phi=\varphi_1+\varphi_3-\varphi_3-\varphi_1=0 .
\end{equation}
The phonons exchange labels and no occupation changes. The root has weight but no resistance; the attempt lent it the $\Phi$ of the other root.

\paragraph{Mended: all solutions of the conservation laws.}
The mismatch factorises:
\begin{equation}
g=-4\cos\frac{k_1+k_2}{2}\,\sin\frac{k_3-k_2}{2}\,\sin\frac{k_1-k_3}{2}.
\end{equation}
The two sines are the exchanges $k_3=k_2$ and $k_3=k_1$. The cosine is the family $k_1+k_2=\pi$ modulo $2\pi$, which redistributes phonons. The exchange $k_3=k_1$ satisfies $g=0$ for every $k_2$, but it adds nothing either: for smooth $\varphi$, $\Phi$ is of order $|k_3-k_1|$, so with a Dirac function broadened to width $\eta$ and height $1/\eta$ the strip $|k_3-k_1|<\eta$ contributes of order $\eta$, which tends to zero. Hence
\begin{equation}
\int dk_2\,\delta_{\rm D}(g)\,\Phi=\frac{2(\varphi_1-\varphi_3)}{|\sin k_1-\sin k_3|}.
\end{equation}

\paragraph{Mended: the transport equation.}
Define
\begin{equation}
(B\chi)(k)=\int_{-\pi}^{\pi}dk'\,\frac{\chi(k)-\chi(k')}{|\sin k-\sin k'|},\qquad B\chi=\sin k .
\end{equation}
The stationary equation $\delta\sin k\,T'=-2\Gamma B\varphi$ gives $\varphi=-\delta T'\chi/(2\Gamma)$. With $\langle\cdot\rangle=\int_{-\pi}^{\pi}dk/(2\pi)$ the energy current is $\langle\omega vn\rangle=T\delta\langle\sin k\,\varphi\rangle=-\kappa T'$, so
\begin{equation}
\kappa=\frac{T\delta^2}{2\Gamma}\langle\sin k\,\chi\rangle
=c\,\frac{\delta^3\omega_0^9}{(\lambda T)^2},\qquad
c=\frac{8\pi}{9}\langle\sin k\,\chi\rangle .
\label{eq:kappa}
\end{equation}

\paragraph{Why $c$ is finite and positive.}
Symmetrising in $k$ and $k'$,
\begin{equation}
\langle\chi B\chi\rangle=\frac1{4\pi}\int\!\!\int dk\,dk'\,\frac{(\chi-\chi')^2}{|\sin k-\sin k'|}\ \ge\ \pi\langle\chi^2\rangle
\end{equation}
for $\langle\chi\rangle=0$, because the denominator is at most 2. The Cauchy--Schwarz inequality then gives $\langle\sin k\,\chi\rangle\le1/(2\pi)$. Applied to the form $\langle\cdot\,B\,\cdot\rangle$, with $\langle\sin k\,B\sin k\rangle=8/\pi$, it gives $\langle\sin k\,\chi\rangle\ge\pi/32$. Therefore
\begin{equation}
\frac{\pi^2}{36}\le c\le\frac49 .
\end{equation}

\paragraph{The value of $c$.}
Expand $\chi$ in $\sin nk$ with odd $n$. In the variables $s=(k+k')/2$ and $d=(k-k')/2$,
\begin{equation}
\sin mk-\sin mk'=2\cos ms\,\sin md,
\end{equation}
and the double integral splits into two equal factors up to sign:
\begin{equation}
\langle\sin mk\,B\sin nk\rangle=\frac8\pi(-1)^{(m-n)/2}h_{mn}^2,\qquad
h_{mn}=\sum_{l=|m-n|+1,\ l\ \mathrm{odd}}^{m+n-1}\frac1l .
\end{equation}
Since $\langle\sin mk\,\sin k\rangle$ is $1/2$ for $m=1$ and zero for the other odd $m$,
\begin{equation}
c=\frac{\pi^2}{36}\,(Q^{-1})_{11},\qquad Q_{mn}=h_{mn}^2 .
\end{equation}
The alternating signs drop out of this element of the inverse. Twelve modes give $c=0.27564$ and twenty-four give $c=0.27564$.

\paragraph{The size of the error.}
Take a model band with assumed values $\omega_0=1$, $\delta=0.05$ and $\lambda T=0.002$ in lattice units. Equation (\ref{eq:kappa}) gives $\kappa=8.61$; the attempt gives $4.31$. Counting the exchange root doubles the collision operator and halves $\kappa$, for every $\omega_0$, $\delta$ and $\lambda T$ within the premises. The scaling $\kappa\propto T^{-2}$ is the same in both versions, so the temperature dependence cannot reveal the slip. The mended result is Fourier conduction with a finite conductivity:
\begin{equation}
\kappa=0.2756\;\frac{\delta^3\omega_0^9}{(\lambda T)^2}.
\end{equation}